\section*{The (200) Fourier component in diamond and zincblende crystals, part 2}

Why does the (200) Fourier component vanish in diamond, yet generally survive in zincblende? Atoms A occupy the fcc points $\mathbf t$: $(0,0,0)$, $\tfrac a2(0,1,1)$, $\tfrac a2(1,0,1)$, $\tfrac a2(1,1,0)$, with $a$ the cube edge and the origin on an A atom. Atoms B are displaced from them by $\mathbf R_0=\tfrac a4(1,1,1)$. Identical A and B give diamond. Wavevectors are $\mathbf G=\frac{2\pi}{a}(h,k,l)$; a bar denotes a minus sign.

For density $\rho$, $S(\mathbf G)=\int_{\rm cube}\rho(\mathbf r)e^{-i\mathbf G\cdot\mathbf r}\,d^3r$, in electrons per cube; $\rho_A$ is the density of the A array alone. Summing spherical atoms with form factors $f_A,f_B$ gave
\begin{equation}
S(hkl)=F(hkl)\left[f_A+f_B(-i)^{h+k+l}\right],
\label{eq:main}
\end{equation}
where $F=4$ if $h,k,l$ are all even or all odd, and zero otherwise. Hence
\begin{equation}
S(200)=4(f_A-f_B).
\label{eq:200}
\end{equation}

The glide
\begin{equation}
g(x,y,z)=\left(x+\tfrac a4,\;y+\tfrac a4,\;\tfrac a4-z\right)
\end{equation}
exchanges the sublattices. Changing variables to $\mathbf r'=g\mathbf r$ multiplies the (200) coefficient by $-1$, so in diamond $S(200)=-S(200)=0$. For (222) it gives only $S(222)=-S(22\bar2)$, which forces no zero.

For a local potential and unmixed $h,k,l$,
\begin{equation}
V_{\mathbf G}=v_A+v_B(-i)^{h+k+l},
\end{equation}
where $v_A,v_B$ are atomic potential transforms divided by the primitive-cell volume. Also $V_S=v_A+v_B$ and $V_A=v_A-v_B$, labelled by $h^2+k^2+l^2$, so $V_{200}=V_A(4)$. The point X is $\mathbf k=(2\pi/a)(1,0,0)$, and $T=\hbar^2(2\pi/a)^2/2m$, with $m$ the free-electron mass. In a weak potential the waves $(\pm1,0,0)$ split by $2|V_{200}|$.

The closing table also covers earlier examples with Gaussian atoms. In its bonded diamond, the B Gaussians (width $w$) are multiplied by $1\pm c\,xyz/w^3$ on the two sublattices, with $c=0.20$. In its displaced diamond, one sublattice shifts by $\delta=0.01a$ along $z$, giving $|S(002)|=8f|\sin(2\pi\delta/a)|=1.14$ electrons for B atoms.

\subsection{Recovering the full structure factor}

Symmetry also gives the surviving amplitude once superposition of spherical atoms is assumed. By linearity,
\begin{equation}
S(\mathbf G)=\alpha(\mathbf G)f_A+\beta(\mathbf G)f_B,
\end{equation}
where $\alpha$ and $\beta$ depend on positions alone. Consider the A array by itself. It is unchanged by the translation $\tfrac a2(1,1,0)$, and shifting the integration variable by it gives $\alpha=(-1)^{h+k}\alpha$. Hence $\alpha=0$ unless $h+k$ is even. The other two face translations require $k+l$ and $h+l$ to be even. When all three conditions hold, the four atoms of the cube are in phase with the one at the origin, and $\alpha=4$. Thus $\alpha=F$.

The B array is the image of the A array under inversion through the middle of a bond, $\mathbf r\to\mathbf R_0-\mathbf r$. Give the two arrays the same spherical atom for the moment. With $\mathbf r'=\mathbf R_0-\mathbf r$,
\begin{align}
\int_{\rm cube}\rho_A(\mathbf R_0-\mathbf r)e^{-i\mathbf G\cdot\mathbf r}d^3r
&=e^{-i\mathbf G\cdot\mathbf R_0}\int_{\rm cube}\rho_A(\mathbf r')e^{i\mathbf G\cdot\mathbf r'}d^3r',\nonumber\\
\beta(\mathbf G)&=(-i)^{h+k+l}\alpha(-\mathbf G).
\end{align}
The form factor of a sphere is even in $\mathbf G$ and cancels from both sides, and $\alpha(-\mathbf G)=\alpha(\mathbf G)$. This reproduces $S=F[f_A+(-i)^{h+k+l}f_B]$ and, at (200), $4(f_A-f_B)$.

The glide shows directly why a difference must appear. Applied to zincblende, it produces the crystal with A and B exchanged, while the calculation above multiplies the (200) coefficient by $-1$. The coefficient is therefore odd under exchange of the species. It is free to be nonzero when exchange gives a different crystal, and it must vanish when exchange changes nothing.

\subsection{A test with bonded valence electrons}

The symmetry argument can be tested on a density that is not a sum of spheres. The model is a local pseudopotential with $a=0.56$ nm, $T=4.796$ eV, and
\begin{equation}
\begin{array}{c|rrrr}
h^2+k^2+l^2&3&4&8&11\\ \hline
V_S\ (\mathrm{eV})&-3.10&-2.46&0.10&0.80\\
V_A\ (\mathrm{eV})&1.00&0.70&0&0.10
\end{array}
\end{equation}
All other coefficients are set to zero. The diamond counterpart has the same $a$ and $V_S$, but $V_A=0$. The valence density was averaged over 24 symmetry-related wavevectors. It therefore has the crystal's symmetry, though it is not a converged average over the Brillouin zone. A dense mesh of wavevectors raises the nonzero values quoted below by 0.03 to 0.04 electrons, and a larger plane-wave basis adds about 0.01 more to (222); the zero is unaffected.

In the diamond model the (200) density component is zero to the printed accuracy, while (222) is 0.47 electrons per primitive cell. The potential itself has no (222) coefficient in this model. The density acquires one because the wavefunctions combine several plane waves. In the zincblende model the (200) density component is 0.81 electrons per primitive cell. Bonding thus fills in the zero at (222), which the glide permits, and leaves the one at (200), which the glide requires.

\subsection{Why the diamond levels at X come in pairs}

A zero of $V_{200}$ removes the direct coupling between the waves $(\pm1,0,0)$. An electron might still pass from one to the other through intermediate waves. Symmetry settles the matter for the full Hamiltonian without spin.

Let $P$ be inversion through the bond centre and $C$ the twofold rotation about $z$ through atom A:
\begin{equation}
(P\psi)(\mathbf r)=\psi(\mathbf R_0-\mathbf r),\qquad
(C\psi)(\mathbf r)=\psi(-x,-y,z).
\end{equation}
Both commute with the diamond Hamiltonian. Both turn X into $-$X, which is equivalent to X because the two differ by (200). Apply them in each order:
\begin{align}
(PC\psi)(\mathbf r)&=\psi(x-\tfrac a4,\;y-\tfrac a4,\;\tfrac a4-z),\nonumber\\
(CP\psi)(\mathbf r)&=\psi(x+\tfrac a4,\;y+\tfrac a4,\;\tfrac a4-z).
\end{align}
The second function is the first evaluated at $\mathbf r+\tfrac a2(1,1,0)$. A Bloch function at X acquires the factor $e^{i(2\pi/a)(a/2)}=-1$ under that translation, so $CP=-PC$ at X.

Since $C^2=1$, an energy eigenstate can be chosen with $C\psi=c\psi$ and $c=\pm1$. Then
\begin{equation}
C(P\psi)=-PC\psi=-c(P\psi).
\end{equation}
The state $P\psi$ has the same energy and the opposite value of $c$, so it is a different state. Every spinless level at X in diamond is at least doubly degenerate. In zincblende $P$ is lost, and this reason for pairing is lost with it.

\subsection{Two scattering routes that add or cancel}

In the zincblende model, the lowest valence pair at X splits by 4.22 eV and the lowest conduction pair by 0.24 eV. With $V_A(4)$ as the only antisymmetric term, the splittings are 1.93 and 1.56 eV. With $V_A(3)$ and $V_A(11)$ alone, they are 2.33 and 1.34 eV (the latter becomes 1.33 eV in a larger basis). In all these cases $V_S$ is held fixed. The lower splittings nearly add, whereas the upper ones nearly subtract.

A six-wave calculation shows how this happens. Besides $|\pm1,0,0\rangle$, keep the four waves $|0,\pm1,\pm1\rangle$ of kinetic energy $2T$. Form states that are even ($\sigma=+1$) or odd ($\sigma=-1$) under $C$:
\begin{align}
|P_\sigma\rangle&=\tfrac1{\sqrt2}\left(|1,0,0\rangle+\sigma|\bar1,0,0\rangle\right),\nonumber\\
|D_\sigma\rangle&=\tfrac12\left(|0,1,1\rangle+|0,\bar1,\bar1\rangle+\sigma|0,1,\bar1\rangle+\sigma|0,\bar1,1\rangle\right).
\end{align}
The matrix element between waves $\mathbf K$ and $\mathbf K'$ is $V_{\mathbf K-\mathbf K'}$. Take $v_A$ and $v_B$ at $h^2+k^2+l^2=3$. With $\langle1,0,0|$ on the left and the four waves on the right, in the order written in $D_\sigma$, the elements are $v_A+iv_B$, $v_A+iv_B$, $v_A-iv_B$ and $v_A-iv_B$. With $\langle\bar1,0,0|$ on the left the signs of $i$ are reversed. Adding them with their coefficients gives
\begin{equation}
\langle P_+|V|D_+\rangle=2\sqrt2\,v_A,\qquad
\langle P_-|V|D_-\rangle=2\sqrt2\,iv_B,
\end{equation}
and no coupling between even and odd states. Each parity scatters from one species. Since $2v_{A,B}=V_S(3)\pm V_A(3)$, the coupling has modulus $c_\sigma=\sqrt2|V_S(3)+\sigma V_A(3)|$.

Write $w=V_A(4)$. The direct (200) element shifts $P_\sigma$ by $\sigma w$. Within $D_\sigma$, each wave is joined to one other by $V_S(8)$ and to two others by $w$, giving a shift $V_S(8)+2\sigma w$. The remaining two combinations of the four waves do not couple to these states. Each block is therefore
\begin{equation}
H_\sigma=\begin{pmatrix}T+\sigma w&h_\sigma\\h_\sigma^*&2T+V_S(8)+2\sigma w\end{pmatrix},\qquad |h_\sigma|=c_\sigma.
\end{equation}
Its eigenvalues are half the trace plus or minus
\begin{equation}
R_\sigma=\sqrt{\left[\frac{T+V_S(8)+\sigma w}{2}\right]^2+c_\sigma^2}.
\end{equation}
Half the trace contributes $3w$ to the difference between the blocks. The even-minus-odd splittings are
\begin{equation}
\Delta_{\rm low}=3w-(R_+-R_-),\qquad
\Delta_{\rm high}=3w+(R_+-R_-).
\end{equation}
With the tabulated values,
\begin{align}
R_+&=\sqrt{(5.596/2)^2+2(2.10)^2}=4.08\ \mathrm{eV},\nonumber\\
R_-&=\sqrt{(4.196/2)^2+2(4.10)^2}=6.17\ \mathrm{eV}.
\end{align}
Thus $\Delta_{\rm low}=2.10+2.09=4.19$ eV, while $\Delta_{\rm high}=2.10-2.09\simeq0.01$ eV. The first is close to the full 4.22 eV. The second shows the cancellation but not the remainder of 0.24 eV, for which more waves are needed. Six waves also overstate each route in the conduction pair. Setting $V_A(3)=0$ in the formulas gives $\Delta_{\rm high}=2.44$ eV, and setting $w=0$ gives $-2.45$ eV, whereas the even-minus-odd values in the large basis are $+1.56$ eV with $V_A(4)$ alone and about $-1.5$ eV with $V_A(3)$ alone, or about $-1.3$ eV once $V_A(11)$, which six waves cannot see, is included. The opposite signs are the lesson here, not the nearly perfect cancellation. A small conduction splitting is therefore no sign of a small $V_{200}$.

\subsection{Velocity at the zone boundary}

The pairing affects the conduction band along the line from $\Gamma$ to X. Time reversal gives $E(k)=E(-k)$, and reciprocal-lattice periodicity then makes the spectrum even about X. A single smooth, nondegenerate band must have zero slope there. Two degenerate bands can instead cross with opposite slopes.

In the diamond model the conduction pair has velocities $+2.6\times10^7$ and $-2.6\times10^7$ cm/s on approaching X from $\Gamma$. In zincblende the pair is split, and the velocity of the lower band at X is zero. The finite difference over $0.001(2\pi/a)$ gives $4\times10^4$ cm/s, an average over the step that evenness sends to zero with the step. Its positive sign means that the energy just inside the boundary is slightly lower than at X. In this model X is thus not the minimum along the line.

\subsection{How far the model resembles a real compound}

The potential parameters are round numbers roughly in the regime of GaAs. The model's direct gap at $\Gamma$ is 1.31 eV, against a room-temperature gap of roughly 1.4 eV in the real material. The conduction splitting of 0.24 eV should not be carried over to GaAs, because it is a small remainder of large terms. Scaling the $V_A(4)$-only splitting linearly, a 10\% change in that parameter moves it by about 0.16 eV. Atoms in a working device also vibrate. Averaging the potential over rough room-temperature displacements of 0.0090 nm for A and 0.0085 nm for B, root mean square along each axis, reduces $|V_{200}|$ from 0.700 to 0.689 eV and changes the conduction splitting by 0.003 eV. This is the effect of the averaged potential alone. The fluctuations about the average also shift the levels, possibly by much more, and they are left out here. Spin-orbit coupling, taken equally strong on both species and set to give a rough 0.3 eV splitting at $\Gamma$, changes the two X splittings by a few meV at most. The model operator has no radial form factor, so the figure depends on the basis: for the valence pair it is about 0.003 eV in the basis used and 0.004 eV in a larger one. Non-local pseudopotentials and many-body corrections are left out, and their effect has not been sized here.

\subsection{What each derivation assumes}

The atomic sum assumes that the density or potential can be divided into site-centred functions. In its simplest form it also assumes that these are spherical. In return it gives every component, with its magnitude and phase, and it handles displaced atoms by a change of phase, provided their densities or potentials move rigidly with them. Taken with spheres alone, it cannot distinguish the zero at (200) from the zero at (222). The site symmetry has to be added to do that.

The glide argument assumes the symmetry of the whole crystal and nothing about how the charge is shared among atoms. Its zero therefore holds for bonded and self-consistent densities. By itself it gives no magnitude in zincblende. The value $4(f_A-f_B)$ needs superposition, as in the first derivation. For a self-consistent zincblende density, what remains is the statement that the (200) component changes sign when the species are exchanged.

The two arguments also locate failure differently. In the sum, a (200) component appears when the two contributions differ in strength or are no longer half a wave apart. In the symmetry argument, it can appear when every operation that forbids it is broken. A second species does this, and for (002) so does a sublattice shift along $z$. The numerical output lists the computed amplitudes, splittings and corrections; the six-wave splittings and the 1.14 electrons of the displaced crystal are worked out in the text.

\section*{Table of computed values}
\begin{verbatim}
GAUSSIAN ATOMS
Atom A: electrons 3, width/a 0.12
Atom B: electrons 5, width/a 0.10
f_A(200), f_B(200): 0.9624, 2.2702 electrons
|S(1, 1, 1)| zincblende, diamond B-B: 12.1877, 15.6447 electrons
|S(2, 0, 0)| zincblende, diamond B-B: 5.2314, 0.0000 electrons
|S(2, 2, 0)| zincblende, diamond B-B: 5.3579, 8.2461 electrons
|S(2, 2, 2)| zincblende, diamond B-B: 1.4759, 0.0000 electrons
|S(4, 0, 0)| zincblende, diamond B-B: 0.9771, 1.7000 electrons
Octupole coefficient: 0.20 (dimensionless)
Bonded diamond |S(200)|, |S(222)|: 0.0000, 1.4859 electrons
Relative displacement along z: 0.010 a
Displaced diamond |S(002)|/(8f): 0.06279
PSEUDOPOTENTIAL MODEL
Cube edge: 0.560 nm; kinetic unit: 4.7963 eV
Shell 3: VS -3.100 eV, VA 1.000 eV
Shell 4: VS -2.460 eV, VA 0.700 eV
Shell 8: VS 0.100 eV, VA 0.000 eV
Shell 11: VS 0.800 eV, VA 0.100 eV
|V_200| zincblende, diamond: 0.700, 0.000 eV
Weak-potential X splitting / scale: 1.4005 eV
Zincblende direct gap at Gamma: 1.306 eV
X splittings below: lowest valence pair, lowest conduction pair
Diamond: 0.0000, 0.0000 eV
All VA terms: 4.2189, 0.2407 eV
Only VA(4): 1.9334, 1.5600 eV
Only VA(3), VA(11): 2.3326, 1.3356 eV
Diamond lower, upper conduction velocity at X: 2.587e+07, -2.603e+07 cm/s
Zincblende lower velocity, finite difference: 4.316e+04 cm/s
Finite-difference step: 0.0010 (2 pi/a)
Diamond valence density |200|, |222|: 0.0000, 0.4688 electrons/primitive cell
Zincblende valence density |200|, |222|: 0.8073, 0.4483 electrons/primitive cell
NEGLECTED EFFECTS
Rough spin-orbit splitting set at Gamma: 0.300 eV
Spin-orbit change of X splittings: -0.0025, -0.0001 eV
Rough 300 K rms displacements A, B: 0.0090, 0.0085 nm
Thermally averaged |V_200|: 0.6893 eV
Vibration change of X splittings: -0.0347, 0.0034 eV
Larger-basis change of X splittings: 0.0008, 0.0002 eV
\end{verbatim}
